# Curvature of a released bilayer with equal layers and misfit strain: verification in Python

```python
"""
Released bilayer: two bonded layers of equal thickness h/2 and equal stiffness,
the upper one naturally longer by the fraction eps (misfit strain).
Result under test: curvature kappa = 3 eps/(2 h), radius R = 2 h/(3 eps),
when all bending moments relax. A tube without axial curvature instead has
radius R/(1+nu), nu being the in-plane Poisson ratio for the rolling direction.
h: total thickness; z: height from the mid-plane; M: in-plane modulus.
The finite-element test solves plane or axisymmetric elasticity without
assuming that strain varies linearly through the thickness.
"""
import numpy as np
from scipy.constants import nano, giga
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(3)


def quadratic_shapes(x):
    values = np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2])
    slopes = np.array([x - 0.5, -2 * x, x + 0.5])
    return values, slopes


def finite_element_bilayer(mode, nu):
    """Unit thickness, unit misfit, half-length 6; isotropic solid.
    Returns curvature and strain at the lower face and at the interface."""
    nx, nz, length = 24, 4, 6.0
    dx, dz = length / nx, 1.0 / nz
    rows_z = 2 * nz + 1
    n_nodes = (2 * nx + 1) * rows_z
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    mu = 1 / (2 * (1 + nu))
    # strain order: xx, zz, yy, engineering shear xz
    stiff = np.zeros((4, 4))
    stiff[:3, :3] = lam + 2 * mu * np.eye(3)
    stiff[3, 3] = mu
    if mode == "strip":  # eliminate yy through zero yy stress
        stiff = stiff - np.outer(stiff[:, 2], stiff[2]) / stiff[2, 2]
    row, col, val = [], [], []
    load = np.zeros(2 * n_nodes)
    for i in range(nx):
        for j in range(nz):
            nodes = np.array([(2 * i + a) * rows_z + 2 * j + b
                              for a in range(3) for b in range(3)])
            dofs = np.column_stack((2 * nodes, 2 * nodes + 1)).ravel()
            natural = 1.0 if j >= nz // 2 else 0.0
            source = np.array([natural, natural, natural, 0.0])
            if mode == "tube":  # uniform axial strain of the tube
                source[2] -= 0.5
            ke, fe = np.zeros((18, 18)), np.zeros(18)
            for p, wp in zip(GAUSS_X, GAUSS_W):
                fx, gx = quadratic_shapes(p)
                x = (i + (p + 1) / 2) * dx
                for q, wq in zip(GAUSS_X, GAUSS_W):
                    fz, gz = quadratic_shapes(q)
                    shape = np.outer(fx, fz).ravel()
                    d_x = np.outer(gx, fz).ravel() * 2 / dx
                    d_z = np.outer(fx, gz).ravel() * 2 / dz
                    b = np.zeros((4, 18))
                    b[0, 0::2], b[1, 1::2] = d_x, d_z
                    b[3, 0::2], b[3, 1::2] = d_z, d_x
                    weight = wp * wq * dx * dz / 4
                    if mode == "cap":  # x is the radial coordinate
                        b[2, 0::2] = shape / x
                        weight *= x
                    ke += weight * b.T @ stiff @ b
                    fe += weight * b.T @ stiff @ source
            row.append(np.repeat(dofs, 18))
            col.append(np.tile(dofs, 18))
            val.append(ke.ravel())
            load[dofs] += fe
    matrix = coo_matrix((np.concatenate(val),
                         (np.concatenate(row), np.concatenate(col))),
                        shape=(2 * n_nodes, 2 * n_nodes)).tocsr()
    fixed = np.append(2 * np.arange(rows_z), 2 * nz + 1)
    free = np.setdiff1d(np.arange(2 * n_nodes), fixed)
    u = np.zeros(2 * n_nodes)
    u[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    u = u.reshape(2 * nx + 1, rows_z, 2)
    k = 2 * nx // 3
    x = k * dx / 2
    curvature = 2 * (u[0, nz, 1] - u[k, nz, 1]) / x**2
    return curvature, u[k, 0, 0] / x, u[k, nz, 0] / x


def minimize_layers(layers, bend=True):
    """Layers (bottom, top, modulus, natural strain); minimizes the energy.
    Returns mid-plane strain, curvature and energy."""
    design, target = [], []
    for low, high, modulus, natural in layers:
        for g, w in zip(GAUSS_X, GAUSS_W):
            z = (low + high) / 2 + g * (high - low) / 2
            scale = np.sqrt(modulus * w * (high - low) / 2)
            design.append([scale, scale * z if bend else 0.0])
            target.append(scale * natural)
    design, target = np.array(design), np.array(target)
    answer = np.linalg.lstsq(design, target, rcond=None)[0]
    return answer[0], answer[1], np.sum((design @ answer - target)**2) / 2


def finite_rotation_radius(eps):
    """Arc lengths counted exactly, unit fixed thickness, uniform modulus."""
    design, target = [], []
    for low, natural_length in ((-0.5, 1.0), (0.0, 1.0 + eps)):
        for g, w in zip(GAUSS_X, GAUSS_W):
            z = low + 0.25 * (1 + g)
            scale = np.sqrt(w * natural_length)
            design.append([scale / natural_length, scale * z / natural_length])
            target.append(scale)
    stretch, turn = np.linalg.lstsq(np.array(design), np.array(target),
                                    rcond=None)[0]
    return stretch / turn


def film_stiffness(c11, c12, c44, angle):
    """Rotate the cubic tensor about z, then impose zero zz stress."""
    d = np.eye(3)
    c = (c12 * np.einsum("ij,kl->ijkl", d, d)
         + c44 * (np.einsum("ik,jl->ijkl", d, d)
                  + np.einsum("il,jk->ijkl", d, d)))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    co, si = np.cos(angle), np.sin(angle)
    r = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1]])
    c = np.einsum("ai,bj,ck,dl,ijkl->abcd", r, r, r, r, c)
    return np.array([[c[i, i, j, j] - c[i, i, 2, 2] * c[2, 2, j, j]
                      / c[2, 2, 2, 2] for j in range(2)] for i in range(2)])


def minimize_sheet(q, active):
    """Unit thickness and misfit in both directions. Active parameters are
    0,1: mid-plane strains; 2,3: curvatures. Returns parameters and energy."""
    a, b, constant = np.zeros((4, 4)), np.zeros(4), 0.0
    for low, natural in ((-0.5, 0.0), (0.0, 1.0)):
        for g, w in zip(GAUSS_X, GAUSS_W):
            z = low + 0.25 * (1 + g)
            m = np.array([[1, 0, z, 0], [0, 1, 0, z]])
            s = natural * np.ones(2)
            a += w / 4 * m.T @ q @ m
            b += w / 4 * m.T @ q @ s
            constant += w / 4 * s @ q @ s
    answer = np.zeros(4)
    answer[active] = np.linalg.solve(a[np.ix_(active, active)], b[active])
    return answer, (answer @ a @ answer - 2 * b @ answer + constant) / 2


# Example inputs: rough values for a Si/SiGe membrane
layer_nm, eps = 10.0, 0.01
h_nm = 2 * layer_nm
c11, c12, c44 = 166.0, 64.0, 80.0  # GPa, rough silicon values
radius_nm = 2 * h_nm / (3 * eps)
kappa_nm = 1 / radius_nm

# Elasticity solved in two dimensions against the derived curvatures
nu_test = 0.28
fe = {mode: finite_element_bilayer(mode, nu_test)
      for mode in ("strip", "cap", "tube")}
for mode in ("strip", "cap"):
    assert abs(fe[mode][0] / 1.5 - 1) < 1e-3
    assert abs(fe[mode][1] + 0.25) < 1e-3
    assert abs(fe[mode][2] - 0.5) < 1e-3
assert abs(fe["tube"][0] / (1.5 * (1 + nu_test)) - 1) < 1e-3

# Energy minimum, common strain, and energy retained after bending
equal = [(-0.5, 0, 1, 0), (0, 0.5, 1, 1)]
e0, k_equal, bent_energy = minimize_layers(equal)
flat_energy = minimize_layers(equal, bend=False)[2]
shifted = minimize_layers([(-0.5, 0, 1, 0.7), (0, 0.5, 1, 1.7)])
assert abs(e0 - 0.5) < 1e-10 and abs(k_equal - 1.5) < 1e-10
assert abs(shifted[1] - k_equal) < 1e-10
assert abs(shifted[0] - e0 - 0.7) < 1e-10
assert abs(bent_energy / flat_energy - 0.25) < 1e-10
mean_lower = np.sum(GAUSS_W / 2 * (e0 + k_equal * (-0.25 + GAUSS_X / 4)))
assert abs(mean_lower - 1 / 8) < 1e-10

# Unequal moduli and unequal thicknesses
for n in (0.2, 0.6, 3.0):
    k = minimize_layers([(-0.5, 0, n, 0), (0, 0.5, 1, 1)])[1]
    assert abs(k - 24 / (14 + n + 1 / n)) < 1e-10
for lower in (0.2, 0.45, 0.7):
    k = minimize_layers([(-0.5, lower - 0.5, 1, 0),
                         (lower - 0.5, 0.5, 1, 1)])[1]
    assert abs(k - 6 * lower * (1 - lower)) < 1e-10

# Directional Poisson ratios and tube energies
q100 = film_stiffness(c11, c12, c44, 0)
q110 = film_stiffness(c11, c12, c44, np.pi / 4)
modulus = q100.sum(axis=1)[0]
nu100 = c12 / (c11 + c12)
nu110 = (modulus / 2 - c44) / (modulus / 2 + c44)
released = []
for q, nu in ((q100, nu100), (q110, nu110)):
    assert abs(q[0, 1] / q[0, 0] - nu) < 1e-10
    flat = minimize_sheet(q, [0, 1])[1]
    tube, tube_energy = minimize_sheet(q, [0, 1, 2])
    cap, cap_energy = minimize_sheet(q, [0, 1, 2, 3])
    assert abs(tube[2] - 1.5 * (1 + nu)) < 1e-9
    assert np.allclose(cap[2:], 1.5, atol=1e-9)
    assert abs(cap_energy / flat - 0.25) < 1e-9
    released.append(1 - tube_energy / flat)
    assert abs(released[-1] - 3 * (1 + nu) / 8) < 1e-9
assert released[0] > released[1]

# Finite rotation: leading relative change of radius is eps/2
rotation_change = finite_rotation_radius(eps) * 1.5 * eps - 1
small_change = finite_rotation_radius(eps / 10) * 1.5 * eps / 10 - 1
assert abs(rotation_change / (eps / 2) - 1) < 0.05
assert abs(small_change / (eps / 20) - 1) < 0.01

# Surface stress on one face, represented by a very thin stressed skin
surface_stress = 1.0  # N/m, rough size of the difference between faces
skin = 1e-4
reduced_stress = surface_stress / (modulus * giga * h_nm * nano)
skin_curvature = minimize_layers([(-0.5, 0.5 - skin, 1, 0),
                                  (0.5 - skin, 0.5, 1,
                                   -reduced_stress / skin)])[1]
assert abs(skin_curvature / (-6 * reduced_stress) - 1) < 1e-3
surface_change = 6 * reduced_stress / (1.5 * eps)

# Other neglected effects, with rough inputs
modulus_ratio = 0.94
contrast_k = minimize_layers([(-0.5, 0, 1, 0),
                              (0, 0.5, modulus_ratio, 1)])[1]
uneven_k = minimize_layers([(-0.5, 0.05, 1, 0), (0.05, 0.5, 1, 1)])[1]
expansion_difference, temperature_change = 1e-6, 100.0
thermal_change = expansion_difference * temperature_change / eps
lattice_nm, dislocation_spacing_nm = 0.543, 1000.0
edge_component_nm = lattice_nm / (2 * np.sqrt(2))
dislocation_change = edge_component_nm / dislocation_spacing_nm / eps
cap_width_nm = np.sqrt(8 * radius_nm * h_nm)

print(f"Input: thickness of each layer = {layer_nm:.1f} nm")
print(f"Input: total thickness h = {h_nm:.1f} nm")
print(f"Input: misfit strain = {100 * eps:.2f} %")
print(f"Input: rough C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Finite elements: Poisson ratio = {nu_test:.2f}")
for mode in ("strip", "cap", "tube"):
    print(f"Finite elements, {mode}: kappa*h/eps = {fe[mode][0]:.5f}")
print(f"Finite elements, strip: lower-face strain/eps = {fe['strip'][1]:.5f}")
print(f"Finite elements, strip: interface strain/eps = {fe['strip'][2]:.5f}")
print(f"Energy left after bending / flat energy = {bent_energy/flat_energy:.4f}")
print(f"Curvature, all moments relaxed = {kappa_nm:.3e} 1/nm")
print(f"Radius, all moments relaxed = {radius_nm:.1f} nm")
print(f"Same radius = {radius_nm / 1000:.3f} um")
print(f"Si strain at interface = {100 * eps * e0:.3f} %")
print(f"Si strain at free face = {100 * eps * (e0 - k_equal / 2):.3f} %")
print(f"Mean Si strain = {100 * eps * mean_lower:.3f} %")
print(f"Biaxial modulus = {modulus:.1f} GPa")
print(f"Cap: Si stress at interface = {modulus * eps * e0:.3f} GPa")
print(f"Poisson ratio, rolling along <100> = {nu100:.3f}")
print(f"Poisson ratio, rolling along <110> = {nu110:.3f}")
print(f"Tube radius, rolling along <100> = {radius_nm / (1 + nu100):.1f} nm")
print(f"Tube radius, rolling along <110> = {radius_nm / (1 + nu110):.1f} nm")
print(f"Flat energy released by <100> tube = {100 * released[0]:.1f} %")
print(f"Flat energy released by <110> tube = {100 * released[1]:.1f} %")
print(f"Plate width where cap sagitta equals h = {cap_width_nm:.0f} nm")
print(f"Input: rough SiGe/Si modulus ratio = {modulus_ratio:.2f}")
print(f"Curvature change, modulus contrast = {100*(contrast_k/1.5-1):.3f} %")
print(f"Curvature change, 11 nm Si + 9 nm SiGe = {100*(uneven_k/1.5-1):.2f} %")
print(f"Input: rough surface-stress difference = {surface_stress:.1f} N/m")
print(f"Curvature change, surface stress (size) = {100*surface_change:.1f} %")
print(f"Input: rough expansion difference = {expansion_difference:.1e} 1/K")
print(f"Input: temperature change = {temperature_change:.0f} K")
print(f"Curvature change, thermal misfit (size) = {100*thermal_change:.1f} %")
print(f"Input: rough lattice constant = {lattice_nm:.3f} nm")
print(f"Input: misfit-dislocation spacing = {dislocation_spacing_nm:.0f} nm")
print(f"In-plane edge part of Burgers vector = {edge_component_nm:.3f} nm")
print(f"Misfit lost to these dislocations = {100*dislocation_change:.1f} %")
print(f"Radius change, finite rotation = {100 * rotation_change:.2f} %")
print("all assertions hold")
```

Running it gives:

```
Input: thickness of each layer = 10.0 nm
Input: total thickness h = 20.0 nm
Input: misfit strain = 1.00 %
Input: rough C11, C12, C44 = 166, 64, 80 GPa
Finite elements: Poisson ratio = 0.28
Finite elements, strip: kappa*h/eps = 1.50000
Finite elements, cap: kappa*h/eps = 1.50000
Finite elements, tube: kappa*h/eps = 1.92000
Finite elements, strip: lower-face strain/eps = -0.25000
Finite elements, strip: interface strain/eps = 0.50000
Energy left after bending / flat energy = 0.2500
Curvature, all moments relaxed = 7.500e-04 1/nm
Radius, all moments relaxed = 1333.3 nm
Same radius = 1.333 um
Si strain at interface = 0.500 %
Si strain at free face = -0.250 %
Mean Si strain = 0.125 %
Biaxial modulus = 180.7 GPa
Cap: Si stress at interface = 0.903 GPa
Poisson ratio, rolling along <100> = 0.278
Poisson ratio, rolling along <110> = 0.061
Tube radius, rolling along <100> = 1043.1 nm
Tube radius, rolling along <110> = 1257.1 nm
Flat energy released by <100> tube = 47.9 %
Flat energy released by <110> tube = 39.8 %
Plate width where cap sagitta equals h = 462 nm
Input: rough SiGe/Si modulus ratio = 0.94
Curvature change, modulus contrast = -0.024 %
Curvature change, 11 nm Si + 9 nm SiGe = -1.00 %
Input: rough surface-stress difference = 1.0 N/m
Curvature change, surface stress (size) = 11.1 %
Input: rough expansion difference = 1.0e-06 1/K
Input: temperature change = 100 K
Curvature change, thermal misfit (size) = 1.0 %
Input: rough lattice constant = 0.543 nm
Input: misfit-dislocation spacing = 1000 nm
In-plane edge part of Burgers vector = 0.192 nm
Misfit lost to these dislocations = 1.9 %
Radius change, finite rotation = 0.50 %
all assertions hold
```
